# Wavevector-dependent bending rigidity of a bilayer with finite interlayer shear stiffness: test program

```python
# Result under test: the static bending rigidity of two identical sheets,
#   k(q) = 2*k0 + (C11*d**2/2) / (1 + q**2*l**2),   l**2 = C11/(2*g)
# k0: bending rigidity of one sheet (eV); C11: its 2D stiffness (eV/A^2)
# d: sheet spacing (A); g: interlayer shear stiffness (eV/A^4)
# q: ripple wavevector (1/A); h: common height; w: in-plane u2 - u1.
# Main check: a ladder of two atomic chains joined by real bond directions.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh

# Round, rough parameters in the regime of bilayer graphene
C11, mu, k0, d, g = 22.0, 9.0, 1.5, 3.4, 0.01
rho = 4.6               # mass per area of one sheet, u/A^2
period = 2.1            # period of the model registry energy, A
cell_area = 5.2         # area of a primitive cell, A^2
temperature = 300.0     # K
kT = const.k * temperature / const.e
# hbar*sqrt(eV/(A^2 u)) expressed in eV
freq_unit = const.hbar * np.sqrt(const.e / const.atomic_mass) / 1e-10 / const.e


def rigidity(q, shear=g):
    return 2 * k0 + 0.5 * C11 * d**2 / (1 + q**2 * C11 / (2 * shear))


# Symbolic minimisation of the energy; the amplitude i*h is called y
Q, K, C, D, G, y, W = sp.symbols("q k0 C11 d g y w", positive=True)
energy = (2*K*Q**4*y**2 + C*Q**2*W**2/2 + G*(W + Q*D*y)**2) / 2
w_min = sp.solve(sp.diff(energy, W), W, dict=False)
# The minimum is negative, so solve again with an unrestricted symbol
if not w_min:
    w_free = sp.Symbol("w_free")
    energy = energy.subs(W, w_free)
    w_min = sp.solve(sp.diff(energy, w_free), w_free)
    W = w_free
k_sym = sp.simplify(2 * energy.subs(W, w_min[0]) / (Q**4 * y**2))
k_num = sp.lambdify((Q, K, C, D, G), k_sym)
for q in (0.003, 0.03, 0.3):
    assert abs(k_num(q, k0, C11, d, g) / rigidity(q) - 1) < 1e-10
assert sp.simplify(sp.limit(k_sym, Q, 0) - 2*K - C*D**2/2) == 0
assert sp.simplify(sp.limit(k_sym, Q, sp.oo) - 2*K) == 0
tail = sp.limit(sp.simplify((k_sym - 2*K) * Q**2), Q, sp.oo)
assert sp.simplify(tail - G*D**2) == 0


# Atomic ladder: coordinates are x1, z1, x2, z2
step = 0.5              # atom spacing along each chain, A
reach = 1.0             # horizontal extent of a diagonal bond, A


def ladder_matrix(q, shear=g):
    matrix = np.zeros((4, 4), complex)

    def add(stiffness, extension):
        c = np.array(extension, complex)
        matrix[:] += stiffness * np.outer(c.conj(), c)

    phase = np.exp(1j * q * step)
    for x in (0, 2):
        stretch = np.zeros(4, complex)
        bend = np.zeros(4, complex)
        stretch[x] = phase - 1
        bend[x + 1] = phase - 2 + 1 / phase
        add(C11 / step, stretch)
        add(k0 / step**3, bend)
    add(0.05, [0, -1, 0, 1])
    length = np.hypot(reach, d)
    diagonal = shear * step * length**2 / (2 * reach**2)
    for sign in (1, -1):
        nx, nz = sign * reach / length, d / length
        shift = np.exp(1j * q * sign * reach)
        add(diagonal, [-nx, -nz, nx * shift, nz * shift])
    return matrix


def ladder_rigidity(q, shear=g):
    mean_height = np.array([0, 0.5, 0, 0.5])
    response = np.linalg.solve(ladder_matrix(q, shear), mean_height)
    return 1 / (step * q**4 * (mean_height @ response).real)


wavelengths = [1000.0, 500.0, 200.0, 100.0, 50.0, 20.0]
table, worst_k, worst_freq = [], 0.0, 0.0
for lam in wavelengths:
    q = 2 * np.pi / lam
    from_ladder = ladder_rigidity(q)
    table.append((lam, rigidity(q), from_ladder))
    worst_k = max(worst_k, abs(from_ladder / rigidity(q) - 1))
    omega = np.sqrt(np.linalg.eigvalsh(ladder_matrix(q))[0] / (rho * step))
    omega_formula = np.sqrt(rigidity(q) * q**4 / (2 * rho))
    worst_freq = max(worst_freq, abs(omega / omega_formula - 1))
# Finite atom spacing and bond reach leave errors of order (q*reach)^2/12
assert worst_k < 0.01 and worst_freq < 0.01

# Crossovers, checked in the ladder where the continuum is valid
ell = np.sqrt(C11 / (2 * g))
R = C11 * d**2 / (4 * k0)
q_equal = np.sqrt(R - 1) / ell
q_tenth = np.sqrt(10 * R - 1) / ell
assert abs(ladder_rigidity(q_equal) / (4 * k0) - 1) < 0.01
q_soft = 0.5 / d
g_soft = q_soft**2 * C11 / (2 * (10 * R - 1))
k_soft = ladder_rigidity(q_soft, g_soft)
assert abs(k_soft / (2.2 * k0) - 1) < 0.01


# Two-dimensional energy matrix for (i*h, wx, wy) at any direction
def plane_matrix(q, angle):
    qv = q * np.array([np.cos(angle), np.sin(angle)])
    matrix = np.zeros((3, 3))
    matrix[0, 0] = 2 * k0 * q**4
    matrix[1:, 1:] = 0.5 * ((C11 - mu) * np.outer(qv, qv) + mu*q*q*np.eye(2))
    slip = np.column_stack([d * qv, np.eye(2)])
    return matrix + g * slip.T @ slip, slip


for angle in (0.0, 0.7, 1.9):
    matrix, _ = plane_matrix(0.04, angle)
    k_plane = 1 / (np.linalg.inv(matrix)[0, 0] * 0.04**4)
    assert abs(k_plane / rigidity(0.04) - 1) < 1e-8

# Dynamics with the inertia of the relative in-plane motion
q1 = 1 / ell
stiff = np.array([[2*k0*q1**4 + g*d**2*q1**2, g*d*q1],
                  [g*d*q1, g + C11*q1**2/2]])
omega2 = eigh(stiff, np.diag([2 * rho, rho / 2]), eigvals_only=True)[0]
inertia_shift = np.sqrt(omega2 / (rigidity(q1) * q1**4 / (2 * rho))) - 1
assert abs(inertia_shift / (-d**2 / (32 * ell**2)) - 1) < 0.05
# A uniform sliding mode must appear in the ladder at 2*g/rho
uniform = np.linalg.eigvalsh(ladder_matrix(1e-5))
shear_omega2 = 2 * g / rho
assert np.min(abs(uniform / (rho * step) / shear_omega2 - 1)) < 1e-3
flex_energy = freq_unit * np.sqrt(omega2)
shear_energy = freq_unit * np.sqrt(shear_omega2)

# Thermal slip in classical statistics
c_long = 1 / (2 / C11 + d**2 / (2 * k0))
c_trans = mu / 2


def thermal_slip2(cutoff):
    return kT / (4 * np.pi) * sum(
        np.log(1 + c * cutoff**2 / g) / c for c in (c_long, c_trans))


def slip_integrand(q):
    matrix, slip = plane_matrix(q, 0.7)
    covariance = kT * slip @ np.linalg.inv(matrix) @ slip.T
    return q * np.trace(covariance) / (2 * np.pi)


q_zone = np.sqrt(4 * np.pi / cell_area)
for cutoff in (1 / d, q_zone):
    direct = quad(slip_integrand, 1e-3, cutoff, limit=200)[0]
    assert abs(direct / thermal_slip2(cutoff) - 1) < 1e-3
registry_G = 2 * np.pi / period


def softening(cutoff):
    return np.exp(-registry_G**2 * thermal_slip2(cutoff) / 4)


nodes, weights = np.polynomial.hermite.hermgauss(40)
sigma = np.sqrt(thermal_slip2(q_zone) / 2)
average = weights @ np.cos(registry_G*np.sqrt(2)*sigma*nodes) / np.sqrt(np.pi)
assert abs(average - softening(q_zone)) < 1e-10
zone_energy = freq_unit * np.sqrt(rigidity(q_zone) * q_zone**4 / (2 * rho))

# Stretching energy of a ripple with fixed ends, in-plane motion relaxed
amplitude = 1.0
x = np.arange(128) * 2 * np.pi * ell / 128
half_slope2 = 0.5 * (amplitude * q1 * np.sin(q1 * x))**2
basis = np.column_stack([f(n*q1*x) for n in range(1, 6) for f in (np.cos, np.sin)])
fit = np.linalg.lstsq(basis, -half_slope2, rcond=None)[0]
stretch_energy = C11 * np.mean((half_slope2 + basis @ fit)**2)
curvature = amplitude * q1**2 * np.cos(q1 * x)
bend_energy = 0.5 * rigidity(q1) * np.mean(curvature**2)
stretch_ratio = stretch_energy / bend_energy
assert abs(stretch_ratio / (C11*amplitude**2/(4*rigidity(q1))) - 1) < 1e-8


def thermal_ratio(q):
    lam = 2 * np.pi / q
    amplitude2 = 2 * kT / (rigidity(q) * q**4 * lam**2)
    return C11 * amplitude2 / (4 * rigidity(q))


lam_thermal = (2*np.pi)**2 * rigidity(0) * np.sqrt(0.2 / (C11 * kT))
assert abs(thermal_ratio(2 * np.pi / lam_thermal) / 0.1 - 1) < 0.05
# Remaining slip from the relaxed ladder, compared with the formula
height_force = np.array([0, 0.5, 0, 0.5])
shape = np.linalg.solve(ladder_matrix(q1), height_force)
height = height_force @ shape
slip_ladder = abs((shape[2] - shape[0] + 1j * q1 * d * height) / height)
slip_per_height = q1 * d * q1**2 * ell**2 / (1 + q1**2 * ell**2)
assert abs(slip_ladder / slip_per_height - 1) < 0.01

print("Rough model inputs, regime of bilayer graphene")
print(f"C11 = {C11:.1f} eV/A^2; shear modulus mu = {mu:.1f} eV/A^2")
print(f"k0 = {k0:.2f} eV; spacing d = {d:.2f} A; g = {g:.3f} eV/A^4")
print(f"mass density per sheet = {rho:.2f} u/A^2")
print(f"registry period = {period:.2f} A; cell area = {cell_area:.2f} A^2")
print(f"temperature = {temperature:.0f} K; kT = {kT:.5f} eV")
print(f"independent-sheet rigidity 2*k0 = {2*k0:.2f} eV")
print(f"added rigidity C11*d^2/2 = {C11*d**2/2:.2f} eV")
print(f"long-wave rigidity k(0) = {rigidity(0):.2f} eV")
print(f"crossover length l = {ell:.2f} A = {ell/10:.3f} nm")
print(f"crossover wavevector 1/l = {q1:.5f} 1/A")
print(f"crossover wavelength 2*pi*l = {2*np.pi*ell:.1f} A"
      f" = {2*np.pi*ell/10:.2f} nm")
print(f"k at q=1/l = {rigidity(q1):.2f} eV")
print(f"R = C11*d^2/(4*k0) = {R:.3f}")
print(f"added part equals 2*k0 at q = {q_equal:.4f} 1/A, q*d = {q_equal*d:.3f}")
print(f"  corresponding wavelength = {2*np.pi/q_equal:.2f} A")
print(f"added part is 10% of 2*k0 at q = {q_tenth:.4f} 1/A,"
      f" q*d = {q_tenth*d:.3f}")
print(f"g*d^4/(2*k0) = {g*d**4/(2*k0):.3f}")
print("wavelength (A), k formula (eV), k ladder (eV)")
for lam, formula, from_ladder in table:
    print(f"  {lam:7.1f} {formula:10.3f} {from_ladder:10.3f}")
print(f"largest ladder difference in k = {100*worst_k:.3f} %")
print(f"largest ladder difference in frequency = {100*worst_freq:.3f} %")
print(f"g for the 10% condition at q*d=0.5: {g_soft:.3e} eV/A^4")
print(f"  ladder rigidity there = {k_soft:.3f} eV; g reduced {g/g_soft:.1f} times")
print(f"flexural mode energy at q=1/l = {flex_energy:.3e} eV")
print(f"uniform shear mode energy = {shear_energy:.3e} eV")
print(f"inertia shift of frequency at q=1/l = {100*inertia_shift:.4f} %")
print(f"slip per ripple height at q=1/l = {slip_per_height:.4f} A/A")
for name, cutoff in (("1/d", 1 / d), ("zone radius", q_zone)):
    print(f"thermal slip, cutoff {name} = {cutoff:.3f} 1/A:")
    print(f"  rms = {np.sqrt(thermal_slip2(cutoff)):.4f} A;"
          f" g factor = {softening(cutoff):.4f}")
print(f"flexural energy at zone radius = {zone_energy:.4f} eV (continuum)")
print(f"stretch/bend energy, 1 A ripple at q=1/l = {stretch_ratio:.4f}")
print(f"stretch/bend ratio at rms thermal amplitude, q=1/l = {thermal_ratio(q1):.3e}")
print(f"ratio at rms thermal amplitude reaches 0.1 near wavelength {lam_thermal:.0f} A"
      f" = {lam_thermal/10:.0f} nm")
print("all good")
```

Printed output:

```
Rough model inputs, regime of bilayer graphene
C11 = 22.0 eV/A^2; shear modulus mu = 9.0 eV/A^2
k0 = 1.50 eV; spacing d = 3.40 A; g = 0.010 eV/A^4
mass density per sheet = 4.60 u/A^2
registry period = 2.10 A; cell area = 5.20 A^2
temperature = 300 K; kT = 0.02585 eV
independent-sheet rigidity 2*k0 = 3.00 eV
added rigidity C11*d^2/2 = 127.16 eV
long-wave rigidity k(0) = 130.16 eV
crossover length l = 33.17 A = 3.317 nm
crossover wavevector 1/l = 0.03015 1/A
crossover wavelength 2*pi*l = 208.4 A = 20.84 nm
k at q=1/l = 66.58 eV
R = C11*d^2/(4*k0) = 42.387
added part equals 2*k0 at q = 0.1940 1/A, q*d = 0.659
  corresponding wavelength = 32.39 A
added part is 10% of 2*k0 at q = 0.6200 1/A, q*d = 2.108
g*d^4/(2*k0) = 0.445
wavelength (A), k formula (eV), k ladder (eV)
   1000.0    124.868    124.868
    500.0    111.341    111.343
    200.0     63.969     63.970
    100.0     26.801     26.797
     50.0      9.922      9.912
     20.0      4.161      4.139
largest ladder difference in k = 0.519 %
largest ladder difference in frequency = 0.261 %
g for the 10% condition at q*d=0.5: 5.626e-04 eV/A^4
  ladder rigidity there = 3.297 eV; g reduced 17.8 times
flexural mode energy at q=1/l = 1.581e-04 eV
uniform shear mode energy = 4.263e-03 eV
inertia shift of frequency at q=1/l = -0.0328 %
slip per ripple height at q=1/l = 0.0513 A/A
thermal slip, cutoff 1/d = 0.294 1/A:
  rms = 0.1054 A; g factor = 0.9755
thermal slip, cutoff zone radius = 1.555 1/A:
  rms = 0.1916 A; g factor = 0.9211
flexural energy at zone radius = 0.0899 eV (continuum)
stretch/bend energy, 1 A ripple at q=1/l = 0.0826
stretch/bend ratio at rms thermal amplitude, q=1/l = 1.787e-03
ratio at rms thermal amplitude reaches 0.1 near wavelength 3047 A = 305 nm
all good
```
